Effective Marcus Temperature for Multiphonon Capture by Oxide Traps

**1. The decision**

A simulation of bias temperature instability needs the rate at which an oxide trap captures a channel electron, and the rate at which it gives the electron back. The Marcus formula is cheap to evaluate, but it treats the lattice classically, and many oxide phonons have energies above kT at room temperature. One must decide whether to replace T in that formula by an effective temperature, and whether the same replacement may be used for emission. The derivation below supports the replacement for capture near the activationless point. It rules it out for obtaining emission from capture.

**2. Model and conventions**

State i has the electron in the channel and the trap empty; state f has the electron in the trap. Take one phonon mode of angular frequency ω and energy ε = ħω, with the same frequency in both states. Let a remove a phonon in state i. The Hamiltonians are

H_i = ε(a†a + 1/2)

H_f = H′ − W, H′ = ε(b†b + 1/2), b = a − √S.

S is the Huang–Rhys factor and λ = Sε the relaxation energy. W is the energy released between the two minima, positive when capture is downhill. Since b†b = a†a − √S(a + a†) + S,

H_f − H_i = λ − W − ε√S(a + a†).

At the initial minimum the vertical gap is therefore λ − W. It vanishes at W = λ, where capture needs no thermal activation.

The electronic coupling V is taken as weak and independent of the lattice coordinate (Condon approximation), and the initial phonons are in equilibrium at T. The golden rule then gives

k = (2π/ħ)V²F(W)

F(W) = Σ_{m,m′} p_m |⟨m|m′⟩|² δ(E_m − E′_m′ + W),

where p_m are thermal weights and E_m, E′_m′ are the levels of H_i and H′.

**3. From the golden rule to a time integral**

Write the delta function as δ(E) = (1/2πħ)∫dt e^{iEt/ħ}. The sums over levels become a thermal average:

F(W) = (1/2πħ)∫dt e^{iWt/ħ} C(t)

C(t) = ⟨e^{iH_i t/ħ} e^{−iH′t/ħ}⟩.

The operator D = exp[√S(a† − a)] shifts the oscillator, D a D† = a − √S, so H′ = D H_i D†. With θ = ωt, and a evolving as a e^{−iθ},

C = ⟨e^A e^B⟩

A = √S(a†e^{iθ} − a e^{−iθ}), B = −√S(a† − a).

The commutator is a number:

[A,B] = −S(e^{iθ} − e^{−iθ}) = −2iS sin θ.

Hence e^A e^B = e^{A+B} e^{−iS sin θ}, where A + B = ζa† − ζ*a and ζ = √S(e^{iθ} − 1).

For the remaining average, put creation operators on the left:

e^{ζa†−ζ*a} = e^{−|ζ|²/2} e^{ζa†} e^{−ζ*a}.

Only equal powers of a† and a survive in a thermal average. With u = e^{−ε/kT} and n = u/(1 − u), the Bose number,

⟨(a†)^j a^j⟩ = (1 − u) Σ_m u^m m!/(m − j)! = j! n^j.

The series therefore sums to an exponential:

Σ_j (−|ζ|²)^j j! n^j/(j!)² = e^{−n|ζ|²}.

Since |ζ|² = 2S(1 − cos θ), the result is C = e^φ with

φ = −S(2n + 1)(1 − cos θ) − iS sin θ
  = S[(n + 1)(e^{−iθ} − 1) + n(e^{iθ} − 1)].

The first term in the bracket describes emission of phonons, the second their absorption.

**4. The exact lines**

Put x = 2S√(n(n+1)) and τ = √((n+1)/n) e^{−iθ}. The oscillating part of φ is (x/2)(τ + 1/τ), and the generating function of the modified Bessel functions is exp[(x/2)(τ + 1/τ)] = Σ_p I_p(x)τ^p. Therefore

F(W) = Σ_p w_p δ(W − pε)

w_p = e^{−S(2n+1)} ((n+1)/n)^{p/2} I_p(x).

A single mode thus gives a comb of lines. In what follows, F for one mode means the envelope w_p/ε, which is the time integral taken over one vibrational period. A real oxide has a band of phonons, which suppresses the later recurrences and makes F continuous, apart from a sharp zero-phonon line at W = 0. For phonon energies near ε the weight of that line is about e^{−S(2n+1)}, negligible at room temperature for the large S used here.

**5. The Gaussian and its temperature**

Expand φ for short times, using θ = εt/ħ:

φ = −iλt/ħ − σ²t²/(2ħ²) + iκ₃t³/(6ħ³) + …

σ² = Sε²(2n + 1) = λε coth(ε/2kT)

κ₃ = Sε³ = λε².

The middle line uses 2n + 1 = coth(ε/2kT). In κ₃ the thermal parts cancel, because (n + 1) − n = 1. These are the mean, variance and third cumulant of the released energy. Diagonalizing the shifted oscillator for λ = 1.2 eV, ε = 50 meV and 300 K tests them: it gives 1.2000 eV, 0.08028 eV² and 0.00300 eV³, in agreement with the formulas.

At half a period |C| = e^{−2σ²/ε²}. If σ is well above ε, the integrand has therefore died by then, and the limits can be extended to infinity. Dropping the cubic term leaves a Gaussian integral:

F_G(W) = exp[−(W − λ)²/2σ²]/√(2πσ²).

The classical Marcus density has this form with σ² = 2λkT. Setting σ² = 2λkT_eff gives

F_G(W) = exp[−(W − λ)²/(4λkT_eff)]/√(4πλkT_eff)

kT_eff = (ε/2) coth(ε/2kT).

The right-hand side equals ε(n + 1/2), the mean energy of the oscillator including zero-point motion. The reason is visible in section 2: the gap is linear in the coordinate, so its variance follows the mean-square displacement, which is proportional to that energy. T_eff measures the width of the gap distribution. It is not a temperature at which the lattice is in equilibrium.

For ε ≪ kT, coth u ≈ 1/u + u/3 gives

kT_eff ≈ kT[1 + (ε/kT)²/12],

and the Marcus formula returns. For T → 0, kT_eff → ε/2, so the width stays finite.

**6. Where the true saddle lies**

The expansion about t = 0 is a saddle-point approximation at one value of W. To see this, set t = −iħs. The exponent becomes

Φ(s) = Ws + S[(n + 1)(e^{−εs} − 1) + n(e^{εs} − 1)].

With y = e^{−εs}, its derivatives are

Φ′ = W − λ[(n + 1)y − n/y]

Φ″ = λε[(n + 1)y + n/y] > 0.

The saddle s* satisfies Φ′ = 0. Multiplying by y/ε gives a quadratic, S(n + 1)y² − (W/ε)y − Sn = 0, whose positive root is

y = [W/ε + √((W/ε)² + x²)]/[2S(n + 1)].

Shift the contour to t = −iħs* + t′. Then s = s* + it′/ħ, and the exponent is Φ(s*) − Φ″t′²/(2ħ²) to second order, so that

F(W) ≈ e^{Φ(s*)}/√(2πΦ″(s*)).

At the origin Φ′(0) = W − λ and Φ″(0) = σ². The saddle sits at s = 0 only if W = λ. Otherwise a single Newton step from the origin gives

s ≈ −Φ′(0)/Φ″(0) = (λ − W)/σ².

Inserting this in the quadratic expansion of Φ gives (W − λ)s + σ²s²/2 = −(W − λ)²/2σ², the Gaussian exponent. The formula with T_eff is thus one Newton step towards the saddle, with the curvature kept at its starting value.

**7. The error of the Gaussian**

Keep the cubic term of φ to first order. Each factor it/ħ under the integral acts as d/dW, and it³/ħ³ = −(it/ħ)³, so

F ≈ F_G − (κ₃/6) d³F_G/dW³.

With z = (W − λ)/σ, the third derivative of the Gaussian is −(z³ − 3z)F_G/σ³. Hence, to this order,

ln(F/F_G) ≈ κ₃(z³ − 3z)/(6σ³).

The coefficient κ₃/σ³ equals S^{−1/2}[coth(ε/2kT)]^{−3/2}. At fixed z the error falls as 1/√S, and what the cubic term leaves over should fall as 1/S. A test at z = −2.16, ε = 50 meV and 300 K confirms this: raising S from 400 to 1600 reduces the remainder by a factor 4.09, close to the expected 4.

The Gaussian is usable when S is large, |z| is not large and |κ₃(z³ − 3z)/(6σ³)| is small. A small cubic expression alone is not enough, because it vanishes at z = 0 and at |z| = √3, where the next order, which falls as 1/S, sets the error.

**8. Emission and detailed balance**

With equal frequencies, emission into the same channel state is governed by F(−W). Because I_{−p} = I_p, the exact lines satisfy

w_{−p}/w_p = [n/(n + 1)]^p = e^{−pε/kT},

that is, F(−W)/F(W) = e^{−W/kT}. For the Gaussian, (W + λ)² − (W − λ)² = 4λW, and so

F_G(−W)/F_G(W) = e^{−W/kT_eff}.

This is detailed balance at the wrong temperature. The safer procedure is to compute the downhill process first, capture for W > 0 and emission for W < 0, and to obtain the other from it with the lattice temperature. The order matters: for λ = 1.2 eV, ε = 50 meV, 300 K and W = −0.6 eV, starting from the Gaussian capture rate makes emission about 210 times too fast, while the Gaussian applied to emission is 9 % high. Both rates inherit the error of the Gaussian at |W|, which is large near W = 0.

For a channel with many states, let E be the energy of a state above the subband bottom, E_F the Fermi level on the same scale, and f(E) the occupation. The energy released is then W + E. The ratio of emission to capture for each state is

[(1 − f)/f] e^{−(W+E)/kT} = e^{(E−E_F)/kT} e^{−(W+E)/kT} = e^{−(W+E_F)/kT}.

E has dropped out, so the ratio holds for the summed rates too. Spin degeneracy of the trap is left out here.

**9. A second case: W = 0**

When bias is removed, W falls, and a trap may come level with the channel state. At W = 0 the saddle condition gives y = √(n/(n + 1)) = e^{−ε/2kT}, so s* = 1/(2kT), far from the origin. Using 2√(n(n+1)) = 1/sinh(ε/2kT),

Φ(s*) = −S[coth(ε/2kT) − 1/sinh(ε/2kT)] = −(λ/ε) tanh(ε/4kT)

Φ″(s*) = λε/sinh(ε/2kT).

The last form of Φ uses (cosh u − 1)/sinh u = tanh(u/2). Thus

F(0) ≈ exp[−(λ/ε) tanh(ε/4kT)]/√(2πλε/sinh(ε/2kT)).

Written as e^{−λ/4kT₀}, the exponential defines kT₀ = (ε/4) coth(ε/4kT). This is also a hyperbolic cotangent, but with a different argument. The Gaussian exponent is −(λ/2ε) tanh(ε/2kT). Both tend to −λ/4kT in the classical limit, but at low temperature they tend to −S and −S/2, so the Gaussian rate is then far too large. The prefactor above requires S/sinh(ε/2kT) ≫ 1. At lower temperatures it fails. For a single mode the line weight w₀ then replaces the saddle result, and a growing part of it belongs to the sharp zero-phonon line. With equal frequencies, as assumed here, phonons do not broaden that line, so a rate at W = 0 then requires the energy spread of the channel states.

**10. Apparent activation energy**

Let β = 1/kT and hold V and W fixed. From 1/kT_eff = (2/ε) tanh(βε/2),

ln F_G = −[(W − λ)²/(2λε)] tanh(βε/2) + (1/2) ln tanh(βε/2) + constant.

The derivative of tanh u is sech²u, and that of ln tanh u is 2/sinh 2u. With u = βε/2,

E_a = −d ln k/dβ = [(W − λ)²/4λ] sech²(ε/2kT) − ε/[2 sinh(ε/kT)].

For ε ≪ kT this becomes (W − λ)²/4λ − kT/2. For T → 0 it vanishes: downhill capture (W > 0) continues by nuclear tunnelling from the lowest vibrational level. A small measured activation energy therefore does not by itself imply a small classical barrier.

**11. Many modes**

Independent modes multiply C(t), so their functions φ add, and so do their cumulants. With λ = Σ_q λ_q,

kT_eff = (1/λ) Σ_q λ_q (ε_q/2) coth(ε_q/2kT)

κ₃ = Σ_q λ_q ε_q².

Each mode is weighted by its relaxation energy. A test spreads λ = 1.2 eV evenly over phonon energies from 30 to 70 meV at 300 K. Direct time integration at W = λ agrees with the Gaussian within 1 %.

**12. Worked example: an electron trap in HfO₂**

Take an HfO₂/SiO₂ stack on silicon under positive gate bias, with the trap 0.5 nm inside the HfO₂, behind 0.8 nm of SiO₂. Rough typical values are λ = 1.2 eV, ε = 50 meV, and W = 0.6 eV at 5 MV/cm in the SiO₂. The coupling V = 1 µeV is a round parameter standing for the root of the summed squared couplings to the occupied channel states.

At 300 K, kT = 0.02585 eV and ε/2kT = 0.967, so

kT_eff = 0.025/tanh(0.967) = 0.0334 eV,

or T_eff = 388 K. Its low-temperature limit is 290 K. The width is σ = √(2 × 1.2 × 0.03345) = 0.283 eV, and z = −0.6/0.283 = −2.12. Then

F_G = exp(−2.118²/2)/(√(2π) × 0.2833) = 0.150 /eV.

The exact lines give 0.137 /eV, and the true saddle also gives 0.137 /eV. The cubic law predicts ln(F/F_G) = −0.069; the actual value is −0.085. The prefactor 2πV²/ħ is 9546 eV/s, so the exact capture rate is about 1310 /s and the capture time 0.76 ms.

With V, W, λ and ε held fixed, the rates in 1/s are:

T = 4 K: Gaussian 774, exact 550, classical 4 × 10⁻⁹⁰
T = 77 K: Gaussian 776, exact 552, classical 0.37
T = 200 K: Gaussian 1001, exact 817, classical 241
T = 300 K: Gaussian 1428, exact 1311, classical 840
T = 400 K: Gaussian 1905, exact 1847, classical 1503

Relative to the exact lines, the Gaussian is 9 % high at 300 K and 41 % high at 4 K. The classical formula is 36 % low at 300 K and useless in the cold. At 300 K the activation energy is

0.075 × 0.441 − 0.0074 = 0.026 eV

from the Gaussian, 0.032 eV from the exact lines and 0.062 eV classically. The Gaussian activation energy is thus 20 % below the exact one, while the Gaussian rate is 9 % above the exact rate.

For emission, the true ratio F(−W)/F(W) is 8.3 × 10⁻¹¹, while the Gaussian gives 1.6 × 10⁻⁸, too large by a factor of about 195. At W = 0 the Gaussian density is 1.8 × 10⁻⁴ /eV against an exact 3.6 × 10⁻⁵ /eV, a factor of 4.9. The tanh law of section 9 agrees with the exact value within 1 %.

Raising the SiO₂ field from 4 to 5 MV/cm lowers the trap relative to the channel. By continuity of the displacement field, the HfO₂ field is 3.9/20 of the SiO₂ field, so

ΔW = (0.8 + 0.5 × 3.9/20) nm × 0.1 V/nm × e = 0.090 eV.

The rate then grows by a factor 2.06 in the Gaussian and 2.28 with the true saddle.

**13. The model beside a real gate stack**

The fields are 5 MV/cm in the SiO₂ and about 1 MV/cm in the HfO₂, against rough breakdown strengths of 10 and 5 MV/cm. Perturbation theory is safe here: the Landau–Zener exponent 2πV²/(εσ) is 4 × 10⁻¹⁰. Other assumptions matter more. Channel electrons are degenerate and spread in energy; if the whole surface charge sits in the lowest subband, this multiplies the rate by 1.5. A trap frequency changed by −10 % or +10 % on capture multiplies it by about 0.7 or 1.3, if W and the relaxation energy λ in the final state are held fixed. If the displacement is held fixed instead, λ changes as well, and the effect is larger and opposite in direction. The phonon band of section 11, centred on ε, changes it by about 1 %; a band centred elsewhere matters more, with factors of about 0.9 for 20 to 60 meV and 1.2 for 40 to 80 meV at the same λ. The field gain acquires a further factor of about 1.4 from the subband shift of 0.034 eV (1.3 if that shift is applied alone at W = 0.6 eV, where F is less steep), estimated with an unscreened surface field, and 1.2 from the lowering of the barriers, estimated from a WKB exponent at the silicon band edge with rough barrier heights of 3.1 and 1.5 eV. The full gain from tunnelling is larger, because a stronger field also presses the channel state against the oxide and raises its level, and the exponent leaves out both effects. The electron density, taken as proportional to the field, adds a factor of 1.25 by carrier count, because V² is a sum over occupied channel states; with the energy spread included at both fields this becomes about 1.2. Apart from that of the phonon band, these corrections exceed the 9 % error of the Gaussian at 300 K. The capture time scales as 1/V² and is no prediction for a device, in which traps also differ in depth, λ and W. The numerical output below lists the values behind these estimates.

For the example of section 12, the formula with T_eff gives the capture rate of the one-mode model within 10 % at 300 and 400 K. The error is not monotonic in W: at 300 K it is about −4 % near W = 0.9 eV, changes sign near 0.72 eV, and grows quickly as W falls below 0.6 eV, to 44 % at 0.4 eV. For the uphill process (emission when W > 0, capture when W < 0), for traps near W = 0, or for cryogenic operation, the true saddle or the line formula describes that model better, within the limits given in section 9. Emission is then tied to capture by the lattice temperature.

Numbers as computed

```
relaxation energy lam = 1.20 eV, phonon eps = 0.050 eV
Huang-Rhys factor S = 24.0, Bose number at 300 K = 0.1690
released energy W = 0.60 eV, coupling V = 1.0e-06 eV
SiO2 0.8 nm, trap depth in HfO2 0.5 nm
permittivities SiO2, HfO2, Si = 3.9, 20.0, 11.7
T = 300 K: kT = 0.02585 eV, kTeff = 0.03345 eV
Teff = 388.2 K, low-T limit 290.1 K
line width sigma = 0.2833 eV, z = -2.118
matrix mean = 1.20000 eV, variance = 0.080278 eV^2
matrix third cumulant = 0.003000 eV^3
F at W=lam: Gaussian 1.4080, exact 1.4083 /eV
F at W=0.6 eV: Gaussian 0.1496, exact 0.1373 /eV
F at W=0.6 eV: true saddle 0.1369 /eV
ln(exact/Gaussian) = -0.0853, cubic law -0.0691
residual ratio for S 400 -> 1600 = 4.090
F at W=0: Gaussian 1.793e-04, exact 3.626e-05 /eV
F at W=0: tanh law 3.604e-05 /eV
F(-W)/F(W): true 8.326e-11, Gaussian 1.621e-08
rate factor 2 pi V^2/hbar = 9545.8 eV/s
T (K), kTeff (eV), rates (1/s): Gaussian, exact, classical Marcus
      4  0.02500  774.0  549.5  4.227e-90
     77  0.02503  776.1  551.9  3.722e-01
    200  0.02791  1001.4  817.3  2.413e+02
    300  0.03345  1427.7  1311.0  8.403e+02
    400  0.04031  1905.0  1846.6  1.503e+03
capture time at 300 K, exact lines = 0.763 ms
activation energy: Gaussian 0.0257, exact 0.0320 eV
activation energy: classical Marcus 0.0621 eV
SiO2 field 4 -> 5 MV/cm: W rises 0.0898 eV
rate gain: Gaussian 2.056, true saddle 2.276
Neglected effects (factors on the rate unless a unit is given)
phonon band 0.03-0.07 eV: 1.014
band kTeff = 0.03375 eV
sheet density 1.08e+13 /cm2, Fermi level 0.0659 eV
carrier energy spread: 1.505
subband shift 4 -> 5 MV/cm: 0.0339 eV
extra field gain from subband shift: 1.342
WKB tunnelling probability to trap: 6.61e-06
extra field gain from tunnelling: 1.160
trap frequency -10 %: 0.686, +10 %: 1.337
Landau-Zener exponent (perturbation test) = 4.44e-10
field/rough breakdown, SiO2: 5.00/10 MV/cm
field/rough breakdown, HfO2: 0.975/5 MV/cm
```
